# Equivalent oxide thickness of a dielectric bilayer and its interlayer floor: verification in Python

```python
# Result under test: a dielectric bilayer between ideal plates has
#     EOT = eps_ref * (a/eps1 + b/eps2),
# so thinning the film (b -> 0) cannot bring EOT below eps_ref*a/eps1.
# a, eps1: thickness and relative permittivity of the interlayer (bottom)
# b, eps2: the same for the high-permittivity film (top, gate side)
# eps_ref: reference permittivity that defines EOT
# sigma: gate charge per area; q: fixed charge per area between the layers
# Algebra in atomic units (4*pi*eps0 = 1); printed numbers in eV and angstrom.
# Independent road: vacuum fields of free and polarization charge sheets,
# solved self-consistently, without assuming a continuous displacement.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

BOHR = sc.physical_constants["Bohr radius"][0] * 1e10          # angstrom
HARTREE = sc.physical_constants["Hartree energy in eV"][0]     # eV
EPS_REF = 3.9


def sheet_drops(layers, sigma=1.0, q=0.0, n=5):
    """Voltage drop over each layer (a.u.); layers = [(thickness, eps), ...]
    from bottom to top, each cut into n slabs; q sits on top of layer one."""
    thick = np.repeat([t / n for t, _ in layers], n)
    eps = np.repeat([float(e) for _, e in layers], n)
    m = len(thick)
    free = np.zeros(m + 1)
    free[0] = -(sigma + q)
    free[-1] = sigma
    if q != 0.0:
        free[n] += q
    # polarization P of a slab puts -P on its bottom face and +P on its top
    bound = np.zeros((m + 1, m))
    for i in range(m):
        bound[i, i] = -1.0
        bound[i + 1, i] = 1.0
    # a sheet s gives the field +2*pi*s above itself and -2*pi*s below
    below = np.arange(m + 1)[None, :] <= np.arange(m)[:, None]
    coulomb = 2 * np.pi * np.where(below, 1.0, -1.0)
    chi = (eps - 1) / (4 * np.pi)
    pol = np.linalg.solve(np.eye(m) - chi[:, None] * (coulomb @ bound),
                          chi * (coulomb @ free))
    field = coulomb @ (free + bound @ pol)
    return (-field * thick).reshape(-1, n).sum(axis=1)


def eot_by_definition(layers):
    """Thickness of the single reference film with equal capacitance."""
    target = sheet_drops(layers).sum()
    return brentq(lambda t: sheet_drops([(t, EPS_REF)]).sum() / target - 1,
                  1e-9, 1e4, xtol=1e-12)


def eot_formula(a, eps1, b, eps2):
    return EPS_REF * (a / eps1 + b / eps2)


def close(x, y, rel=1e-7):
    return abs(x - y) <= rel * max(abs(x), abs(y))


# --- random bilayers: EOT, field ratio, effect of fixed charge ---
rng = np.random.default_rng(7)
worst = 0.0
n_random = 30
for _ in range(n_random):
    a, b = rng.uniform(1, 60, 2)
    e1, e2 = rng.uniform(1.5, 80, 2)
    pair = [(a, e1), (b, e2)]
    found = eot_by_definition(pair)
    worst = max(worst, abs(found / eot_formula(a, e1, b, e2) - 1))
    d1, d2 = sheet_drops(pair)
    assert close((d1 / a) / (d2 / b), e2 / e1)
    q = rng.uniform(-2, 2)
    v1 = sheet_drops(pair, 1.0, q).sum()
    v2 = sheet_drops(pair, 2.0, q).sum()
    assert close(v2 - v1, d1 + d2)                      # same capacitance
    assert abs(v1 - (d1 + d2) - 4 * np.pi * q * a / e1) < 1e-7 * (d1 + d2)
assert worst < 1e-7

# --- worked example, lengths in angstrom ---
A, E1, E2 = 5.0, 5.0, 20.0
DROP = 0.5                                              # eV
films = [40.0, 20.0, 10.0, 5.0, 2.5]
floor = EPS_REF * A / E1
b_equal = E2 * A / E1

# the floor: limit, lower bound for films with eps2 > 0, and its cause
assert close(eot_by_definition([(A, E1)]), floor)
assert close(eot_by_definition([(A, E1), (1e-6, E2)]), floor, 1e-6)
for eps_film in (4.0, 20.0, 1e3, 1e5):
    for b in (0.1, 1.0, 10.0):
        assert eot_by_definition([(A, E1), (b, eps_film)]) > floor
bare = [eot_by_definition([(b, E2)]) for b in films]
assert all(close(bare[i + 1], bare[i] / 2) for i in range(len(films) - 1))
equal = sheet_drops([(A, E1), (b_equal, E2)])
assert close(equal[0], equal[1])


def cap_atomic_to_user(eot):
    """Capacitance per area in e/(V angstrom^2) for EOT in angstrom."""
    c_au = EPS_REF / (4 * np.pi * eot / BOHR)
    return c_au / (HARTREE * BOHR**2)


TO_MICROFARAD = sc.e * 1e20 * 100                       # to microF/cm^2

rows = []
for b in films:
    eot = eot_formula(A, E1, b, E2)
    share = floor / eot
    cap = cap_atomic_to_user(eot)
    pair = [(A, E1), (b, E2)]
    drops = sheet_drops(pair)
    assert close(eot_by_definition(pair), eot)
    assert close(drops[0] / drops.sum(), share)
    # logarithmic slope of the EOT found from its definition
    h = 1e-3
    up = eot_by_definition([(A, E1), (b * np.exp(h), E2)])
    down = eot_by_definition([(A, E1), (b * np.exp(-h), E2)])
    slope = (np.log(up) - np.log(down)) / (2 * h)
    assert abs(slope - (1 - share)) < 1e-5              # O(h^2) error
    # capacitance from charge sheets, and from SI units
    drops_au = sheet_drops([(A / BOHR, E1), (b / BOHR, E2)]).sum()
    assert close(1 / drops_au / (HARTREE * BOHR**2), cap)
    cap_si = sc.epsilon_0 * EPS_REF / (eot * 1e-10) * 100
    assert close(cap * TO_MICROFARAD, cap_si)
    rows.append((b, eot, share, share * DROP, cap * DROP, cap))

# --- design rule ---


def film_for_target(target, a):
    return E2 / EPS_REF * (target - EPS_REF * a / E1)


T_OK, T_LOW = 5.0, 3.0
b_ok = film_for_target(T_OK, A)
b_low = film_for_target(T_LOW, A)
b_rescue = film_for_target(T_LOW, A / 2)
assert close(eot_by_definition([(A, E1), (b_ok, E2)]), T_OK)
assert b_low < 0 < b_rescue
assert close(eot_by_definition([(A / 2, E1), (b_rescue, E2)]), T_LOW)
one = eot_by_definition([(A, E1), (10.0, E2)])
cost_inter = eot_by_definition([(A + 1, E1), (10.0, E2)]) - one
cost_film = eot_by_definition([(A, E1), (11.0, E2)]) - one
assert close(cost_inter / cost_film, E2 / E1, 1e-6)

# --- fixed charge at the internal interface, example with b = 10 ---
Q_FIX = 1e-4                                            # e/angstrom^2
shift = 4 * np.pi * Q_FIX * BOHR**2 * (A / BOHR) / E1 * HARTREE
pair_au = [(A / BOHR, E1), (10.0 / BOHR, E2)]
sig = 1e-3 * BOHR**2
shift_sheets = HARTREE * (sheet_drops(pair_au, sig, Q_FIX * BOHR**2).sum()
                          - sheet_drops(pair_au, sig).sum())
assert close(shift, shift_sheets)

print(f"reference permittivity: {EPS_REF}")
print(f"interlayer thickness: {A:.1f} angstrom, permittivity {E1:.0f}")
print(f"film permittivity: {E2:.0f}")
print(f"total electron energy drop: {DROP:.2f} eV")
print(f"random bilayers tested: {n_random}")
print(f"largest relative EOT error below 1e-7: {worst < 1e-7}")
print(f"EOT floor: {floor:.3f} angstrom = {floor / 10:.4f} nm")
print(f"equal-share film thickness: {b_equal:.1f} angstrom")
print(f"EOT per angstrom of interlayer: {cost_inter:.3f}")
print(f"EOT per angstrom of film: {cost_film:.3f}")
print("Film b and EOT in angstrom; interlayer share of the drop:")
for b, eot, share, _, _, _ in rows:
    print(f"  b {b:4.1f}  EOT {eot:7.4f}  share {share:.4f}")
print("Interlayer drop (eV), film drop (eV), gate charge (e/angstrom^2):")
for b, _, _, d, s, _ in rows:
    print(f"  b {b:4.1f}  {d:.4f}  {DROP - d:.4f}  {s:.4e}")
print("Capacitance in e/(V angstrom^2) and in microF/cm^2:")
for b, _, _, _, _, c in rows:
    print(f"  b {b:4.1f}  {c:.4e}  {c * TO_MICROFARAD:.3f}")
c_max = cap_atomic_to_user(floor)
print(f"  ceiling {c_max:.4e}  {c_max * TO_MICROFARAD:.3f}")
print("EOT ratio when the film is halved:")
for r0, r1 in zip(rows[:-1], rows[1:]):
    print(f"  b {r0[0]:4.1f} -> {r1[0]:4.1f}  ratio {r1[1] / r0[1]:.4f}")
print("Layer fields at b = 10 angstrom (eV/angstrom):")
d10 = rows[2][3]
print(f"  interlayer {d10 / A:.5f}  film {(DROP - d10) / 10.0:.5f}")
print(f"target EOT {T_OK:.1f} angstrom: film {b_ok:.3f} angstrom")
print(f"target EOT {T_LOW:.1f} angstrom: film {b_low:.3f} (impossible)")
print(f"interlayer halved to {A / 2:.1f} angstrom:")
print(f"  new floor {EPS_REF * A / 2 / E1:.3f} angstrom")
print(f"  film for EOT {T_LOW:.1f}: {b_rescue:.3f} angstrom")
print(f"fixed interface charge: {Q_FIX:.1e} e/angstrom^2")
print(f"  shift of e*V at fixed gate charge: {shift:.5f} eV")
print("all good")
```

Printed output:

```
reference permittivity: 3.9
interlayer thickness: 5.0 angstrom, permittivity 5
film permittivity: 20
total electron energy drop: 0.50 eV
random bilayers tested: 30
largest relative EOT error below 1e-7: True
EOT floor: 3.900 angstrom = 0.3900 nm
equal-share film thickness: 20.0 angstrom
EOT per angstrom of interlayer: 0.780
EOT per angstrom of film: 0.195
Film b and EOT in angstrom; interlayer share of the drop:
  b 40.0  EOT 11.7000  share 0.3333
  b 20.0  EOT  7.8000  share 0.5000
  b 10.0  EOT  5.8500  share 0.6667
  b  5.0  EOT  4.8750  share 0.8000
  b  2.5  EOT  4.3875  share 0.8889
Interlayer drop (eV), film drop (eV), gate charge (e/angstrom^2):
  b 40.0  0.1667  0.3333  9.2106e-04
  b 20.0  0.2500  0.2500  1.3816e-03
  b 10.0  0.3333  0.1667  1.8421e-03
  b  5.0  0.4000  0.1000  2.2105e-03
  b  2.5  0.4444  0.0556  2.4562e-03
Capacitance in e/(V angstrom^2) and in microF/cm^2:
  b 40.0  1.8421e-03  2.951
  b 20.0  2.7632e-03  4.427
  b 10.0  3.6842e-03  5.903
  b  5.0  4.4211e-03  7.083
  b  2.5  4.9123e-03  7.870
  ceiling 5.5263e-03  8.854
EOT ratio when the film is halved:
  b 40.0 -> 20.0  ratio 0.6667
  b 20.0 -> 10.0  ratio 0.7500
  b 10.0 ->  5.0  ratio 0.8333
  b  5.0 ->  2.5  ratio 0.9000
Layer fields at b = 10 angstrom (eV/angstrom):
  interlayer 0.06667  film 0.01667
target EOT 5.0 angstrom: film 5.641 angstrom
target EOT 3.0 angstrom: film -4.615 (impossible)
interlayer halved to 2.5 angstrom:
  new floor 1.950 angstrom
  film for EOT 3.0: 5.385 angstrom
fixed interface charge: 1.0e-04 e/angstrom^2
  shift of e*V at fixed gate charge: 0.01810 eV
all good
```
